# Deflection of a 200 keV Electron by a Ferroelectric's Internal Field: verification in Python

```python
# Result under test: a fast electron crossing a foil with a uniform transverse
# field is deflected by theta = e E L / (p v), where
# p v = T (T + 2 m c^2) / (T + m c^2).
# T: kinetic energy, E: field, L: foil thickness, p: momentum, v: speed.
# Energies are in eV, lengths in m, fields in V/m, angles in rad.
# Also sized: stray fields, wedge refraction, diffraction, counting noise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.special import jn_zeros

rest = const.m_e * const.c**2 / const.e
hbar_c = const.hbar * const.c / const.e
T = 200e3
L = 20e-9
E = 100e6

# Kinematics and the estimate
total = T + rest
pc = np.sqrt(T * (T + 2 * rest))
beta = pc / total
pv = T * (T + 2 * rest) / (T + rest)
wavelength = 2 * np.pi * hbar_c / pc
transit = L / (beta * const.c)
theta = E * L / pv
theta_nonrel = E * L / (2 * T)
assert abs(theta - 5.8e-6) < 0.05e-6


def closed_tangent(field):
    return total / pc * np.sinh(field * L / pc)


def integrated_exit(field):
    """Equation of motion; units: length L, time L/c, momentum m c."""
    push = field * L / rest
    pz = pc / rest

    def motion(time, state):
        px = state[2]
        gamma = np.sqrt(1 + pz**2 + px**2)
        return [px / gamma, pz / gamma, push]

    def leaves_foil(time, state):
        return state[1] - 1
    leaves_foil.terminal = True
    run = solve_ivp(motion, (0, 20), [0, 0, 0], events=leaves_foil,
                    method="DOP853", rtol=1e-11, atol=1e-15, max_step=0.05)
    x, z, px = run.y_events[0][0]
    return px / pz, x * L


tangent_ode, exit_shift = integrated_exit(E)
assert abs(tangent_ode / theta - 1) < 1e-7
assert abs(exit_shift / (theta * L / 2) - 1) < 1e-6
strong_field = 5e5 / L
strong_ode, _ = integrated_exit(strong_field)
strong_linear = strong_field * L / pv
assert abs(strong_ode / closed_tangent(strong_field) - 1) < 1e-7
assert abs(strong_ode / strong_linear - 1) > 0.05


# Wave picture: finite difference of the exact wave number in a potential
def wave_number(potential):
    energy = T + potential
    return np.sqrt(energy * (energy + 2 * rest)) / hbar_c


step = 1e-9
phase_gradient = L * (wave_number(E * step) - wave_number(-E * step)) / (2 * step)
theta_wave = phase_gradient / wave_number(0)
assert abs(theta_wave / theta - 1) < 1e-6

# Stray field of two oppositely charged walls, in units of sigma / epsilon_0.
# Only the walls carry charge. Polarization charge on the foil's faces is left
# out; in a foil of high permittivity it makes the stray-field factor larger.
# The wall charge is net, with induced polarization counted, so its ratio to 2P
# does not show how much of the bare charge carriers or defects compensate.
wall_gap = 10e-9
half_gap = wall_gap / 2 / L
half_height = 0.5


def wall_field(z):
    """Field on the midline, summed over line charges; lengths in units of L."""
    value = quad(lambda s: half_gap / (half_gap**2 + (z - s)**2),
                 -half_height, half_height, epsabs=1e-12)[0]
    return value / np.pi


centre_field = wall_field(0)
inside = 2 * quad(wall_field, 0, half_height)[0] / centre_field
outside = 2 * quad(wall_field, half_height, np.inf)[0] / centre_field
stray_factor = np.pi / (2 * np.arctan(L / wall_gap))
assert abs(centre_field - 2 / np.pi * np.arctan(L / wall_gap)) < 1e-8
assert abs((inside + outside) / stray_factor - 1) < 1e-5
sheet_charge = const.epsilon_0 * E / centre_field
polarization = 0.26
charge_fraction = sheet_charge / (2 * polarization)


def midplane_field(x):
    near = np.arctan2(half_height, half_gap - x)
    far = np.arctan2(half_height, half_gap + x)
    return (near + far) / np.pi


assert abs(midplane_field(0) - centre_field) < 1e-8
wall_drop = E * L * quad(midplane_field, -half_gap, half_gap)[0] / centre_field
band_gap = 3.2
assert wall_drop < band_gap

# Wedge: normal entry, refraction at the inclined exit face
inner_potential = 20.0
index = wave_number(inner_potential) / wave_number(0)


def refracted(angle):
    return np.arcsin(index * np.sin(angle)) - angle


wedge_angle = np.deg2rad(1.0)
wedge_shift = inner_potential * np.tan(wedge_angle) / pv
matching_wedge = np.arctan(E * L / inner_potential)
assert abs(refracted(wedge_angle) / wedge_shift - 1) < 1e-3
assert abs(refracted(matching_wedge) / theta - 1) < 1e-3

# Probe size and counting noise
airy_radius = 2e-9
airy_factor = jn_zeros(1, 1)[0] / (2 * np.pi)
alpha = airy_factor * wavelength / airy_radius
signal_to_noise = 5
electrons = (signal_to_noise * alpha / (2 * theta))**2
rng = np.random.default_rng(4)
batches, count = 2000, 500
radius = np.sqrt(rng.random((batches, count)))
azimuth = 2 * np.pi * rng.random((batches, count))
sampled_error = np.std(np.mean(radius * np.cos(azimuth), axis=1))
# 2000 batches leave a sampling uncertainty near 1.6 percent.
assert abs(sampled_error / (0.5 / np.sqrt(count)) - 1) < 0.07

# Two-beam diffraction: uneven intensity across the transmitted disc.
# The extinction distance and spacing are illustrative, not those of a given
# crystal. Other reflections are left out, and they can make the shift larger;
# the opposite one is itself close to excitation when s is near -0.018 1/nm,
# where the two-beam shift is as large as at the positive s found below.
extinction = 100e-9
spacing = 0.40e-9
g = 1 / spacing


def transmitted(s):
    root = np.sqrt(s**2 + 1 / extinction**2)
    return 1 - np.sin(np.pi * L * root)**2 / (1 + (extinction * s)**2)


for s in (0.0, 1.3e7, -4.1e7):
    coupling = 1j * np.pi * np.array([[0, 1 / extinction],
                                      [1 / extinction, 2 * s]])
    amplitude = expm(coupling * L)[0, 0]
    assert abs(abs(amplitude)**2 - transmitted(s)) < 1e-10


def ewald_deviation(tilt):
    k = 1 / wavelength
    return np.sqrt(k**2 - (k * np.sin(tilt) + g)**2) - k * np.cos(tilt)


tilt_step = 1e-4
deviation_slope = (ewald_deviation(tilt_step)
                   - ewald_deviation(-tilt_step)) / (2 * tilt_step)
assert abs(abs(deviation_slope) / g - 1) < 1e-3


def disc_centroid(s0, points=400):
    u = -np.pi / 2 + np.pi * (np.arange(points) + 0.5) / points
    angle = alpha * np.sin(u)
    weight = np.cos(u)**2 * transmitted(s0 + g * angle)
    return np.sum(angle * weight) / np.sum(weight)


deviations = np.linspace(0, 6e7, 601)
shifts = np.array([disc_centroid(s) for s in deviations])
worst = np.argmax(np.abs(shifts))
worst_s = deviations[worst]
diffraction_shift = abs(shifts[worst])
ds = 1e4
log_slope = g * (np.log(transmitted(worst_s + ds))
                 - np.log(transmitted(worst_s - ds))) / (2 * ds)
small_disc_shift = abs(alpha**2 / 4 * log_slope)
assert abs(small_disc_shift / diffraction_shift - 1) < 0.03
assert abs(disc_centroid(worst_s, 800) / shifts[worst] - 1) < 1e-8

micro = 1e6
print(f"Kinetic energy: {T/1e3:.1f} keV")
print(f"Electron rest energy: {rest/1e3:.3f} keV")
print(f"Foil thickness: {L*1e9:.1f} nm")
print(f"Transverse field: {E/1e6:.1f} MV/m = {E/1e8:.2f} MV/cm")
print(f"Total energy: {total/1e3:.3f} keV")
print(f"Momentum times c: {pc/1e3:.3f} keV")
print(f"Speed over c: {beta:.5f}")
print(f"Momentum times speed, pv: {pv/1e3:.3f} keV")
print(f"Wavelength: {wavelength*1e12:.4f} pm")
print(f"Transit time: {transit*1e18:.2f} as")
print(f"Transverse work scale eEL: {E*L:.3f} eV")
print(f"Expansion parameter eEL/(pc): {E*L/pc:.3e}")
print(f"Deflection, estimate: {theta*micro:.4f} microrad")
print(f"Deflection, integrated motion: {np.arctan(tangent_ode)*micro:.4f} microrad")
print(f"Deflection, phase gradient: {theta_wave*micro:.4f} microrad")
print(f"Nonrelativistic deflection: {theta_nonrel*micro:.4f} microrad")
print(f"Relativistic/nonrelativistic ratio: {theta/theta_nonrel:.4f}")
print(f"Sideways displacement at exit: {exit_shift*1e15:.2f} fm")
print(f"Strong-field test, eEL: {strong_field*L/1e3:.1f} keV")
print(f"Strong-field tangent, integrated: {strong_ode:.5f}")
print(f"Strong-field tangent, linear estimate: {strong_linear:.5f}")
print(f"Wall separation: {wall_gap*1e9:.1f} nm")
print(f"Path integral inside foil / central EL: {inside:.4f}")
print(f"Path integral in vacuum / central EL: {outside:.4f}")
print(f"Total stray-field factor: {stray_factor:.4f}")
print(f"Deflection with stray field: {theta*stray_factor*micro:.3f} microrad")
print(f"Net wall charge: {sheet_charge*100:.4f} uC/cm2")
print(f"Rough polarization: {polarization*100:.1f} uC/cm2")
print(f"Net wall charge / 2P: {charge_fraction*100:.3f} percent")
print(f"Potential drop between walls: {wall_drop:.3f} V")
print(f"Rough band gap: {band_gap:.1f} eV")
print(f"Rough mean inner potential: {inner_potential:.1f} V")
print(f"Wedge angle: {np.rad2deg(wedge_angle):.1f} degree")
print(f"Wedge deflection: {wedge_shift*micro:.3f} microrad")
print(f"Wedge angle matching signal: {np.rad2deg(matching_wedge):.2f} degree")
print(f"Airy radius of probe: {airy_radius*1e9:.1f} nm")
print(f"Airy factor: {airy_factor:.4f}")
print(f"Disc semi-angle: {alpha*micro:.1f} microrad")
print(f"Deflection / disc semi-angle: {theta/alpha*100:.3f} percent")
print(f"Signal/counting-error ratio: {signal_to_noise}")
print(f"Electrons needed: {electrons:.3e}")
print(f"Rough extinction distance: {extinction*1e9:.1f} nm")
print(f"Rough lattice spacing: {spacing*1e9:.2f} nm")
print(f"Deviation s at worst shift: {worst_s*1e-9:.4f} 1/nm")
print(f"Transmitted intensity there: {transmitted(worst_s):.4f}")
print(f"Worst two-beam centroid shift: {diffraction_shift*micro:.3f} microrad")
print(f"Small-disc formula for shift: {small_disc_shift*micro:.3f} microrad")
print("all good")
```

It prints:

```
Kinetic energy: 200.0 keV
Electron rest energy: 510.999 keV
Foil thickness: 20.0 nm
Transverse field: 100.0 MV/m = 1.00 MV/cm
Total energy: 710.999 keV
Momentum times c: 494.368 keV
Speed over c: 0.69531
Momentum times speed, pv: 343.741 keV
Wavelength: 2.5079 pm
Transit time: 95.95 as
Transverse work scale eEL: 2.000 eV
Expansion parameter eEL/(pc): 4.046e-06
Deflection, estimate: 5.8183 microrad
Deflection, integrated motion: 5.8183 microrad
Deflection, phase gradient: 5.8183 microrad
Nonrelativistic deflection: 5.0000 microrad
Relativistic/nonrelativistic ratio: 1.1637
Sideways displacement at exit: 58.18 fm
Strong-field test, eEL: 500.0 keV
Strong-field tangent, integrated: 1.71557
Strong-field tangent, linear estimate: 1.45458
Wall separation: 10.0 nm
Path integral inside foil / central EL: 0.8776
Path integral in vacuum / central EL: 0.5411
Total stray-field factor: 1.4188
Deflection with stray field: 8.255 microrad
Net wall charge: 0.1256 uC/cm2
Rough polarization: 26.0 uC/cm2
Net wall charge / 2P: 0.242 percent
Potential drop between walls: 1.022 V
Rough band gap: 3.2 eV
Rough mean inner potential: 20.0 V
Wedge angle: 1.0 degree
Wedge deflection: 1.016 microrad
Wedge angle matching signal: 5.71 degree
Airy radius of probe: 2.0 nm
Airy factor: 0.6098
Disc semi-angle: 764.7 microrad
Deflection / disc semi-angle: 0.761 percent
Signal/counting-error ratio: 5
Electrons needed: 1.080e+05
Rough extinction distance: 100.0 nm
Rough lattice spacing: 0.40 nm
Deviation s at worst shift: 0.0178 1/nm
Transmitted intensity there: 0.7795
Worst two-beam centroid shift: 5.466 microrad
Small-disc formula for shift: 5.476 microrad
all good
```
